# The steady-state i-DFT map and diagonal Coulomb-blockade steps of one level: a numerical check

```python
"""
Steady-state density functional theory with density and current (i-DFT).
Result under test, for one level v with repulsion U, rates gL, gR << T:
  M_L = N + I/gL,  M_R = N - I/gR,  x_L = v - V/2,  x_R = v + V/2,
  M_a = (2-N) f(x_a) + N f(x_a+U)        (interacting)
  M_a = 2 f(x_a + h_a)                   (Kohn-Sham, same N and I)
  v_Hxc = (h_L+h_R)/2,  V_xc = h_R - h_L,
with h_a in closed form (function lead_shift) and, for T << U, a step of
height U on the line M_a + N = 2.  N: electron number, I: particle current
from left to right, V: bias, T: temperature as energy, f: Fermi function.
Units in formulas: hbar = e = k_B = 1.  The reference is a master equation
built from Fock-space matrices.  An interacting double dot tests the
general map (gates, bias) -> (densities, current) near zero bias.  It is
one-to-one only in a finite bias window: for this dot the Jacobian
determinant changes sign near V = -2.6 T, and the map folds there.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, root
from scipy.special import expit, digamma


def fermi(energy, T):
    return expit(-energy / T)


@lru_cache(maxsize=None)
def fock_operators(n_sites):
    """Annihilators (spin-up sites first) and the (N_up, N_down) sectors."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    modes = 2 * n_sites
    ann = []
    for m in range(modes):
        op = np.eye(1)
        for k in range(modes):
            op = np.kron(op, sign if k < m else lower if k == m else np.eye(2))
        ann.append(op)
    num = [a.T @ a for a in ann]
    up = np.rint(np.diag(sum(num[:n_sites]))).astype(int)
    down = np.rint(np.diag(sum(num[n_sites:]))).astype(int)
    sectors = [np.where((up == i) & (down == j))[0]
               for i in range(n_sites + 1) for j in range(n_sites + 1)]
    return ann, num, sectors


def eigenstates(levels, U, U12=0.0, hop=0.0):
    ns = len(levels)
    ann, num, sectors = fock_operators(ns)
    site_n = [num[i] + num[ns + i] for i in range(ns)]
    H = sum(levels[i] * site_n[i] + U * num[i] @ num[ns + i]
            for i in range(ns))
    for i in range(ns - 1):
        H = H + U12 * site_n[i] @ site_n[i + 1]
        for s in (0, ns):
            jump = ann[s + i].T @ ann[s + i + 1]
            H = H - hop * (jump + jump.T)
    E = np.zeros(len(H))
    vec = np.zeros_like(H)
    for idx in sectors:
        block = np.ix_(idx, idx)
        E[idx], vec[block] = np.linalg.eigh(H[block])
    return E, vec, site_n


def steady_state(levels, U, V, T, gL, gR, U12=0.0, hop=0.0):
    """Site densities and left-lead current from the master equation."""
    ns = len(levels)
    ann = fock_operators(ns)[0]
    E, vec, site_n = eigenstates(levels, U, U12, hop)
    total = np.zeros((len(E), len(E)))
    enter_left = leave_left = None
    for site, mu, g in ((0, V / 2, gL), (ns - 1, -V / 2, gR)):
        weight = sum((vec.T @ ann[s + site].T @ vec) ** 2 for s in (0, ns))
        gap = (E[:, None] - E[None, :] - mu) / T
        enter = g * weight * expit(-gap)
        leave = (g * weight * expit(gap)).T
        total += enter + leave
        if enter_left is None:
            enter_left, leave_left = enter, leave
    K = total - np.diag(total.sum(axis=0))
    K[0, :] = 1.0
    rhs = np.zeros(len(E))
    rhs[0] = 1.0
    p = np.linalg.solve(K, rhs)
    dens = np.array([np.sum(np.diag(vec.T @ n @ vec) * p) for n in site_n])
    return dens, float(np.sum(enter_left @ p) - np.sum(leave_left @ p))


def lead_shift(N, M, U, T):
    """Closed form of h = (Kohn-Sham level) - (true level), seen by a lead."""
    top = M + N - 2 + np.exp(-U / T) * (M - N)
    width = 2 * np.exp(-U / (2 * T)) * np.sqrt(M * (2 - M))
    return U / 2 + T / 2 * np.log((2 - M) / M) + T * np.arcsinh(top / width)


def xc_potentials(N, I, U, T, gL, gR):
    hL = lead_shift(N, N + I / gL, U, T)
    hR = lead_shift(N, N - I / gR, U, T)
    return (hL + hR) / 2, hR - hL


# ---------- general map: interacting double dot, energies in units of T ----
dd = dict(U=4.0, T=1.0, gL=0.01, gR=0.01, U12=1.0, hop=1.0)


def double_dot(q):
    n, cur = steady_state([q[0], q[1]], V=q[2], **dd)
    return np.array([n[0], n[1], cur / dd["gL"]])


def jacobian(q, d=1e-4):
    cols = [(double_dot(q + d * e) - double_dot(q - d * e)) / (2 * d)
            for e in np.eye(3)]
    return np.array(cols).T


gates = np.array([-2.5, -1.0])
J0 = jacobian(np.append(gates, 0.0))
chi, G_dd = J0[:2, :2], J0[2, 2]
E, vec, site_n = eigenstates(gates, dd["U"], dd["U12"], dd["hop"])
p = np.exp(-(E - E.min()))
p /= p.sum()
dE = E[None, :] - E[:, None]
same = np.abs(dE) < 1e-9
kernel = np.where(same, p[:, None],
                  (p[:, None] - p[None, :]) / np.where(same, 1.0, dE))
n_eig = [vec.T @ n @ vec for n in site_n]
mean = [np.sum(np.diag(n) * p) for n in n_eig]
duhamel = np.array([[-(np.sum(kernel * n_eig[i] * n_eig[j])
                       - mean[i] * mean[j]) for j in (0, 1)] for i in (0, 1)])
assert np.allclose(chi, duhamel, atol=1e-6)
assert np.all(np.linalg.eigvalsh(duhamel) < 0) and G_dd > 0
assert np.max(np.abs(J0[2, :2])) < 1e-8
assert abs(np.linalg.det(J0) - np.linalg.det(duhamel) * G_dd) < 1e-6
det_ratio = [np.linalg.det(jacobian(np.append(gates, b)))
             / np.linalg.det(J0) for b in (0.5, 2.0, 6.0)]
assert det_ratio[0] > 0
truth = np.append(gates, 0.3)
target = double_dot(truth)
recovered = 0
for shift in product((-0.7, 0.7), repeat=3):
    sol = root(lambda q: double_dot(q) - target, truth + np.array(shift))
    if np.max(np.abs(double_dot(sol.x) - target)) < 1e-10 and \
            abs(sol.x[2]) < 1.0:
        assert np.allclose(sol.x, truth, atol=1e-5)
        recovered += 1
assert recovered >= 3

# ---------- single level: closed forms against the master equation ---------
rng = np.random.default_rng(4)
U, T = 8.0, 1.0
worst_shift = 0.0
for _ in range(200):
    gL, gR = rng.uniform(0.2, 1.0, 2)
    x = rng.uniform(-12.0, 4.0, 2)
    dens, I = steady_state([x.mean()], U, x[1] - x[0], T, gL, gR)
    N = dens[0]
    M = np.array([N + I / gL, N - I / gR])
    assert np.allclose(M, (2 - N) * fermi(x, T) + N * fermi(x + U, T),
                       atol=1e-10)
    s = T * np.log((2 - M) / M)
    dens_s, I_s = steady_state([s.mean()], 0.0, s[1] - s[0], T, gL, gR)
    assert abs(dens_s[0] - N) < 1e-9 and abs(I_s - I) < 1e-9
    h = s - x
    assert np.all(h > -1e-8) and np.all(h < U + 1e-8)
    worst_shift = max(worst_shift, np.max(np.abs(lead_shift(N, M, U, T) - h)))
assert worst_shift < 1e-6

# ---------- cold limit: where the steps lie --------------------------------
U, T = 1.0, 0.01
diagonal_errors = vertical_errors = cases = 0
for _ in range(300):
    gL, gR = rng.uniform(0.2, 1.0, 2)
    x = -U * rng.integers(0, 2, 2) + T * rng.uniform(-3, 3, 2)
    dens, I = steady_state([x.mean()], U, x[1] - x[0], T, gL, gR)
    N = dens[0]
    for level, M, line in ((x[0], N + I / gL, N + I / (2 * gL)),
                           (x[1], N - I / gR, N - I / (2 * gR))):
        h = T * np.log((2 - M) / M) - level
        over = M + N - 2
        limit = (U + T * np.log(over / M) if over > 0
                 else T * np.log((2 - M) / -over))
        assert abs(h - limit) < 1e-7
        cases += 1
        diagonal_errors += (h > U / 2) != (line > 1)
        vertical_errors += (h > U / 2) != (N > 1)
assert diagonal_errors == 0 and vertical_errors > 20

# ---------- worked example: energies in meV --------------------------------
U, gamma, kelvin, spacing = 20.0, 0.01, 20.0, 50.0
T = const.k * kelvin / const.e * 1e3
gL = gR = gamma / 2
to_nA = 1e-3 * const.e / const.hbar * const.e * 1e9
to_nS = const.e ** 2 / const.hbar * 1e9
rydberg_meV = const.value("Rydberg constant times hc in eV") * 1e3


def kohn_sham_solution(v, V):
    """Self-consistent N and I from the closed-form potentials."""
    levels = (v - V / 2, v + V / 2)

    def fillings(N):
        out = []
        for x in levels:
            s = brentq(lambda s: s - x - lead_shift(N, 2 * fermi(s, T), U, T),
                       x - 1e-4, x + U + 1e-4, xtol=1e-12)
            out.append(2 * fermi(s, T))
        return out
    N = brentq(lambda n: sum(fillings(n)) / 2 - n, 1e-8, 2 - 1e-8, xtol=1e-13)
    ML, MR = fillings(N)
    return N, gamma / 4 * (ML - MR)


def broad_fermi(x, width):
    """Fermi function averaged over a Lorentzian of full width 'width'."""
    z = 0.5 + (width / 2 + 1j * x) / (2 * np.pi * T)
    return 0.5 - digamma(z).imag / np.pi


def broadened(v, V):
    """Estimate of N and I when both peaks get their lifetime width.

    Spin-flip cotunnelling is left out.  With it, the neglected part of the
    valley conductance in the 20 K example is about 3.6%.
    """
    x = np.array([v - V / 2, v + V / 2])
    lo, hi = broad_fermi(x, gamma), broad_fermi(x + U, gamma)
    N = 2 * lo.mean() / (1 + lo.mean() - hi.mean())
    M = (2 - N) * lo + N * hi
    return N, gamma / 4 * (M[0] - M[1])


for x0 in (-3.0, 4.0):
    direct = quad(lambda a: fermi(x0 + 0.5 * np.tan(a), T) / np.pi,
                  -np.pi / 2, np.pi / 2, limit=400)[0]
    assert abs(direct - broad_fermi(x0, 1.0)) < 1e-6

print("DOUBLE DOT (energies in units of kT)")
print("response eigenvalues: %.4f %.4f" % tuple(np.linalg.eigvalsh(chi)))
print(f"zero-bias conductance / lead rate: {G_dd:.5f}")
print(f"largest |dI/dgate| / lead rate at V=0: {np.max(abs(J0[2,:2])):.1e}")
print("det J(V)/det J(0) at V = 0.5, 2, 6: %.4f %.4f %.4f"
      % tuple(det_ratio))
print(f"starts that recover the gates and bias: {recovered} of 8")
print("SINGLE LEVEL TESTS")
print(f"largest error of closed-form shift (U=8 kT): {worst_shift:.1e} kT")
print(f"cold limit, lead shifts tested: {cases}")
print(f"misplaced by diagonal lines: {diagonal_errors}")
print(f"misplaced by a step at N=1 only: {vertical_errors}")
print("EXAMPLE INPUTS")
print(f"U = {U:.1f} meV, gamma = {gamma:.3f} meV, T = {kelvin:.0f} K")
print(f"kT = {T:.4f} meV, gamma/kT = {gamma/T:.5f}")
print(f"current unit e*gamma/hbar = {gamma*to_nA:.4f} nA")
print("OPERATING POINTS: v/meV V/mV | N I/nA | N+I/g N-I/g | vHxc Vxc/meV")
dN_max = dI_max = next_orbital = 0.0
for v, V in ((-6.0, 20.0), (-10.0, 4.0), (-14.0, 20.0), (-10.0, 40.0)):
    dens, I = steady_state([v], U, V, T, gL, gR)
    N = dens[0]
    N_ks, I_ks = kohn_sham_solution(v, V)
    assert abs(N_ks - N) < 1e-6 and abs(I_ks - I) < 1e-6 * gamma
    vh, vx = xc_potentials(N, I, U, T, gL, gR)
    print(f"{v:.0f} {V:.0f} | {N:.4f} {I*to_nA:.4f} | {N+I/gamma:.4f} "
          f"{N-I/gamma:.4f} | {vh:.3f} {vx:.3f}")
    Nb, Ib = broadened(v, V)
    dN_max = max(dN_max, abs(Nb - N))
    dI_max = max(dI_max, abs(Ib - I) * to_nA)
    next_orbital = max(next_orbital, np.exp(-(v + spacing - V / 2) / T))

I_cut = 0.2 * gamma
print(f"CUT AT I = 0.2 gamma = {I_cut*to_nA:.4f} nA (meV)")
print("N | vHxc Vxc | sharp-step vHxc Vxc")
for N in (0.5, 0.7, 0.8, 0.9, 1.0, 1.1, 1.2, 1.3, 1.5):
    x = [brentq(lambda e: (2 - N) * fermi(e, T) + N * fermi(e + U, T) - M,
                -80, 80, xtol=1e-12) for M in (N + I_cut / gL, N - I_cut / gR)]
    dens, I = steady_state([sum(x) / 2], U, x[1] - x[0], T, gL, gR)
    assert abs(dens[0] - N) < 1e-8 and abs(I - I_cut) < 1e-8 * gamma
    vh, vx = xc_potentials(N, I_cut, U, T, gL, gR)
    ks = [T * np.log((2 - M) / M) for M in (N + I_cut / gL, N - I_cut / gR)]
    assert abs(vh - (sum(ks) - sum(x)) / 2) < 1e-6
    assert abs(vx - (ks[1] - ks[0] - x[1] + x[0])) < 1e-6
    up, dn = (np.heaviside(round(N + s * I_cut / gamma - 1, 10), 0.5)
              for s in (1, -1))
    print(f"{N:.1f} | {vh:.3f} {vx:.3f} | {U/2*(up+dn):.1f} {U*(dn-up):.1f}")
    if N == 1.0:
        centre = (vh, vx)
print("at N=1 on this cut: vHxc = %.4f mRy, Vxc = %.4f mRy"
      % tuple(1e3 * c / rydberg_meV for c in centre))

print("ZERO-BIAS CONDUCTANCE: v/meV | N | true, Kohn-Sham, corrected /nS")
step = 0.01
for v in (-10.0, -3.0):
    N = steady_state([v], U, 0.0, T, gL, gR)[0][0]
    G = (steady_state([v], U, step, T, gL, gR)[1]
         - steady_state([v], U, -step, T, gL, gR)[1]) / (2 * step)
    vs = T * np.log((2 - N) / N)
    G_ks = (steady_state([vs], 0.0, step, T, gL, gR)[1]
            - steady_state([vs], 0.0, -step, T, gL, gR)[1]) / (2 * step)
    dI = 1e-6 * gamma
    slope = (xc_potentials(N, dI, U, T, gL, gR)[1]
             - xc_potentials(N, -dI, U, T, gL, gR)[1]) / (2 * dI)
    G_corr = G_ks / (1 - G_ks * slope)
    assert abs(G_corr / G - 1) < 2e-4
    print(f"{v:.0f} | {N:.4f} | {G*to_nS:.4f} {G_ks*to_nS:.4f} "
          f"{G_corr*to_nS:.4f}")
    if v == -10.0:
        G_broad = (broadened(v, step)[1] - broadened(v, -step)[1]) / (2 * step)
        tail = G_broad / G - 1

print("SIZE OF WHAT IS NEGLECTED")
print(f"thermal step scale exp(-U/2kT) = {np.exp(-U/(2*T)):.3e}")
print(f"tunnelling scale gamma/U = {gamma/U:.3e}")
print(f"broadening: max change of N = {dN_max:.1e}, of I = {dI_max:.1e} nA")
print(f"valley conductance, relative change without spin flips = {tail:.2e}")
print(f"next orbital at {spacing:.0f} meV: largest thermal factor "
      f"= {next_orbital:.1e}")
gL_uneven = 0.6 * gamma
print(f"left step on the cut: N = {1-I_cut/(2*gL):.4f} (equal rates), "
      f"{1-I_cut/(2*gL_uneven):.4f} (60:40)")
print("verified")
```

It prints:

```
DOUBLE DOT (energies in units of kT)
response eigenvalues: -0.2255 -0.1378
zero-bias conductance / lead rate: 0.10201
largest |dI/dgate| / lead rate at V=0: 1.7e-12
det J(V)/det J(0) at V = 0.5, 2, 6: 1.1082 1.1332 0.4413
starts that recover the gates and bias: 8 of 8
SINGLE LEVEL TESTS
largest error of closed-form shift (U=8 kT): 2.4e-14 kT
cold limit, lead shifts tested: 600
misplaced by diagonal lines: 0
misplaced by a step at N=1 only: 144
EXAMPLE INPUTS
U = 20.0 meV, gamma = 0.010 meV, T = 20 K
kT = 1.7235 meV, gamma/kT = 0.00580
current unit e*gamma/hbar = 2.4341 nA
OPERATING POINTS: v/meV V/mV | N I/nA | N+I/g N-I/g | vHxc Vxc/meV
-6 20 | 0.7262 0.7453 | 1.0324 0.4201 | 7.811 -13.947
-10 4 | 1.0000 0.0105 | 1.0043 0.9957 | 10.000 -3.941
-14 20 | 1.2738 0.7453 | 1.5799 0.9676 | 12.189 -13.947
-10 40 | 1.0000 1.2134 | 1.4985 0.5015 | 10.000 -17.606
CUT AT I = 0.2 gamma = 0.4868 nA (meV)
N | vHxc Vxc | sharp-step vHxc Vxc
0.5 | 0.785 -0.518 | 0.0 0.0
0.7 | 1.753 -1.677 | 0.0 0.0
0.8 | 5.423 -8.457 | 5.0 -10.0
0.9 | 9.177 -15.195 | 10.0 -20.0
1.0 | 10.000 -15.682 | 10.0 -20.0
1.1 | 10.823 -15.195 | 10.0 -20.0
1.2 | 14.577 -8.457 | 15.0 -10.0
1.3 | 18.247 -1.677 | 20.0 0.0
1.5 | 19.215 -0.518 | 20.0 0.0
at N=1 on this cut: vHxc = 0.7350 mRy, Vxc = -1.1526 mRy
ZERO-BIAS CONDUCTANCE: v/meV | N | true, Kohn-Sham, corrected /nS
-10 | 1.0000 | 2.1203 176.5434 2.1203
-3 | 0.9194 | 48.4575 175.3964 48.4574
SIZE OF WHAT IS NEGLECTED
thermal step scale exp(-U/2kT) = 3.021e-03
tunnelling scale gamma/U = 5.000e-04
broadening: max change of N = 2.4e-04, of I = 3.7e-04 nA
valley conductance, relative change without spin flips = 1.26e-02
next orbital at 50 meV: largest thermal factor = 9.1e-06
left step on the cut: N = 0.8000 (equal rates), 0.8333 (60:40)
verified
```
